# Equal EOT does not guarantee equal short-channel control in 2D transistors

**Question**

I am comparing two gate stacks for a double-gate transistor with a monolayer MoS$_2$ channel and a 12 nm gate. One has 1 nm of SiO$_2$ on each side. The other has 5.13 nm of HfO$_2$ on each side, with relative permittivity 20. Both have an equivalent oxide thickness (EOT) of 1 nm, so the gate capacitance per area is the same. The usual estimate of the electrostatic decay length contains the insulator only through its capacitance. Can I conclude that the two devices have the same short-channel control? If not, what does the estimate miss, and is the high permittivity to blame?

**Answer**

You can't conclude that. The capacitance argument counts the field that crosses the insulator vertically. The insulator also carries field laterally, from drain towards source, and a thicker film carries more of it. In your example this changes the decay length by more than a factor of two.

**What the EOT estimate assumes**

Let $x$ run along the channel and $y$ across it, with $y=0$ at the channel centre. The channel has thickness $t_s$, in-plane permittivity $\varepsilon_p$ and out-of-plane permittivity $\varepsilon_n$. Each insulator is isotropic, with thickness $t_i$ and permittivity $\varepsilon_i$. All permittivities are relative, and

$$\mathrm{EOT}=t_i\,\frac{\varepsilon_{ox}}{\varepsilon_i},\qquad \varepsilon_{ox}=3.9 .$$

I take the device in subthreshold, neglect mobile charge throughout the channel, and measure the potential $\phi$ from the gates.

Suppose that $\phi$ is uniform across the channel and that the insulator field is purely vertical. Gauss's law for a slice of channel then balances the change of lateral flux against the flux lost to two gates:

$$\varepsilon_p t_s\,\phi''=\frac{2\varepsilon_i}{t_i}\,\phi .$$

The solutions are $e^{\pm x/\lambda_E}$, with

$$\lambda_E^2=\frac{\varepsilon_p t_s t_i}{2\varepsilon_i}=\frac{\varepsilon_p t_s\,\mathrm{EOT}}{2\varepsilon_{ox}} .$$

This depends on EOT alone, but only because the lateral insulator field was dropped.

**The full decay length**

Without that assumption, the potential obeys

$$\varepsilon_x\,\partial_x^2\phi+\partial_y(\varepsilon_y\,\partial_y\phi)=0,$$

where $(\varepsilon_x,\varepsilon_y)=(\varepsilon_p,\varepsilon_n)$ in the channel and $(\varepsilon_i,\varepsilon_i)$ in the insulators. Insert $\phi=e^{-kx}f(y)$:

$$-(\varepsilon_y f')'=k^2\varepsilon_x f .\qquad(1)$$

The gates require $f=0$ at $y=\pm(t_s/2+t_i)$. Source and drain potentials symmetric in $y$ excite even modes. With $a=\sqrt{\varepsilon_p/\varepsilon_n}$, these have the form

$$f=B\cos(aky)\ \text{(channel)},\qquad f=C\sin\!\big[k(t_s/2+t_i-y)\big]\ \text{(upper insulator)}.$$

At $y=t_s/2$ the potential and the normal displacement are continuous. Writing $s=akt_s/2$ and $z=kt_i$,

$$B\cos s=C\sin z,\qquad -\varepsilon_n akB\sin s=-\varepsilon_i kC\cos z .$$

Divide the second equation by the first and use $\varepsilon_n a=\sqrt{\varepsilon_p\varepsilon_n}$:

$$\sqrt{\varepsilon_p\varepsilon_n}\,\tan s\,\tan z=\varepsilon_i .\qquad(2)$$

As $k$ increases from zero, the left side rises from zero to infinity before either angle passes $\pi/2$. The lowest root lies in that interval and gives the longest decay length, $\lambda=1/k$. Since $kt_i<\pi/2$, it follows at once that

$$\lambda>\frac{2t_i}{\pi}.$$

The physical thickness sets a floor that no reduction of EOT at fixed $t_i$ can remove.

**Where the extra length comes from**

Multiply (1) by $f$ and integrate by parts across the stack. The boundary term vanishes at the gates, leaving

$$\lambda^2=\frac{\int\varepsilon_x f^2\,dy}{\int\varepsilon_y f'^2\,dy}.\qquad(3)$$

The numerator measures lateral field energy and the denominator vertical field energy. For any other even profile that vanishes at the gates, this quotient is smaller. To see this, expand the profile as $u=\sum_n c_nf_n$. Modes with different $k_n$ are orthogonal with weight $\varepsilon_x$: multiply the equation for $f_m$ by $f_n$, subtract the same with the labels exchanged, and integrate to get $(k_m^2-k_n^2)\int\varepsilon_xf_mf_n\,dy=0$. With $N_n=\int\varepsilon_xf_n^2\,dy$,

$$\int\varepsilon_yu'^2dy=\sum_nc_n^2k_n^2N_n\ \ge\ k_1^2\sum_nc_n^2N_n=k_1^2\int\varepsilon_xu^2dy .$$

Now try the profile behind the EOT estimate: $u=1$ in the channel, falling linearly to zero at each gate. Its lateral integral is $\varepsilon_pt_s+2\varepsilon_it_i/3$, because the square of a linear fall from 1 to 0 averages to $1/3$. Its vertical integral is $2\varepsilon_i/t_i$. This profile isn't the true mode, so the inequality is strict:

$$\lambda^2>\lambda_E^2+\frac{t_i^2}{3}.\qquad(4)$$

The second term is the lateral contribution of the insulator. It contains $t_i$, not EOT.

An upper bound follows from (2). Since $\sqrt{\varepsilon_p\varepsilon_n}\,s=\varepsilon_pkt_s/2$, equation (2) can be written

$$\lambda_E^2\,\frac{\tan s}{s}=t_i^2\,\frac{\cot z}{z}.$$

Subtract this from $\lambda^2=t_i^2/z^2$:

$$\lambda^2=\lambda_E^2\,\frac{\tan s}{s}+t_i^2g(z),\qquad g(z)=\frac1{z^2}-\frac{\cot z}{z}=\sum_{n\ge1}\frac{2}{n^2\pi^2-z^2}.$$

The last form uses the partial-fraction series of the cotangent. Each term grows with $z$, so $g$ rises from $1/3$ at $z=0$ to $4/\pi^2$ at $z=\pi/2$. Hence

$$\lambda^2<\lambda_E^2\,\frac{\tan s}{s}+\frac{4t_i^2}{\pi^2}.$$

The EOT estimate needs $t_i^2/3\ll\lambda_E^2$, that is, $t_i\ll3\varepsilon_pt_s/(2\varepsilon_i)$, together with small $s$. A thin channel makes the first condition severe. For $t_s=0.65$ nm and $\varepsilon_p=15$, the right side is 3.75 nm for SiO$_2$ but only 0.73 nm for HfO$_2$.

**Is high permittivity to blame?**

It depends on what is held fixed. At fixed channel and EOT, $t_i\propto\varepsilon_i$. Write (2) as

$$\tan s\,\frac{\tan z}{\varepsilon_i}=\frac1{\sqrt{\varepsilon_p\varepsilon_n}} .$$

At fixed $k$, $z$ is proportional to $\varepsilon_i$, and

$$\frac{d}{dz}\frac{\tan z}{z}=\frac{2z-\sin2z}{2z^2\cos^2z}>0 .$$

Raising $\varepsilon_i$ therefore raises the left side. That side also increases with $k$, so $k$ must fall to restore equality. The decay length grows strictly.

At fixed physical thickness the result reverses. The left side of (2) no longer depends on $\varepsilon_i$ except through $k$, so a larger $\varepsilon_i$ needs a larger $k$. The decay length shrinks. The harm comes from spending the higher permittivity on extra thickness.

**Numbers for your stacks**

Take rough MoS$_2$-like values $t_s=0.65$ nm, $\varepsilon_p=15$ and $\varepsilon_n=6$. For EOT = 1 nm,

$$\lambda_E^2=\frac{15\times0.65\times1}{2\times3.9}=1.25\ \text{nm}^2,\qquad\lambda_E=1.12\ \text{nm}.$$

For HfO$_2$, $t_i=20/3.9=5.13$ nm, and (4) gives $\lambda>\sqrt{1.25+5.13^2/3}=3.17$ nm. The root of (2) is 3.42 nm. With rough permittivities for two further films, the results at equal EOT are:

| Insulator | $\varepsilon_i$ | $t_i$ (nm) | $\lambda$ (nm) | Insulator share |
|---|---:|---:|---:|---:|
| SiO$_2$ | 3.9 | 1.00 | 1.29 | 21 % |
| Al$_2$O$_3$ | 9 | 2.31 | 1.81 | 63 % |
| HfO$_2$ | 20 | 5.13 | 3.42 | 91 % |
| TiO$_2$ | 60 | 15.38 | 9.85 | 99 % |

The last column is the insulators' part of the numerator in (3). The TiO$_2$ case is nearly at its floor, $2t_i/\pi=9.79$ nm. In contrast, SiO$_2$ as thick as the HfO$_2$ film would give 4.04 nm, which is worse than HfO$_2$.

The cause can be isolated by setting the insulator's lateral permittivity to zero while keeping its vertical permittivity. Equation (1) then gives $f''=0$ in the insulator, so $f$ falls linearly and the matching condition becomes

$$\sqrt{\varepsilon_p\varepsilon_n}\,k\tan s=\frac{\varepsilon_i}{t_i}=\frac{\varepsilon_{ox}}{\mathrm{EOT}} .$$

All four stacks now have $\lambda=1.16$ nm. The small excess over $\lambda_E$ comes from the finite channel thickness, through $\tan s>s$.

**From decay length to DIBL**

A decay length isn't yet a device response. Let the drain, at $x=L$, impose a profile $h(y)$ per volt, with $h=1$ in the channel. Expanding in modes and keeping the slowest, the potential at the channel centre is

$$\phi(x)\simeq A\,\frac{\sinh(kx)}{\sinh(kL)},\qquad A=f(0)\,\frac{\int\varepsilon_xhf\,dy}{\int\varepsilon_xf^2\,dy}.$$

At mid-channel, $\sinh(kL)=2\sinh(kL/2)\cosh(kL/2)$ gives the drain response

$$d\simeq\frac{A}{2\cosh(L/2\lambda)} .$$

By symmetry the source response is also $d$. If the rest of each edge potential interpolates to the gate, raising all electrodes by 1 V raises the whole device by 1 V. The gate response is therefore $1-2d$.

At zero drain bias the barrier top is at mid-channel. Its slope there is zero, so a small displacement of the top doesn't affect its height to first order. The gate-voltage shift per small drain voltage, and the swing for a thermally activated current, are

$$\mathrm{DIBL}=\frac{d}{1-2d},\qquad S=\frac{\ln(10)\,k_BT/q}{1-2d}.$$

First let the edge potential fall linearly across the insulator. For HfO$_2$, $A=0.854$ and $L/2\lambda=1.754$, so $d\simeq0.854/5.95=0.144$. A two-dimensional field solution, which keeps the higher modes, gives a value 0.4 % larger. Then $\mathrm{DIBL}=0.144/0.712=0.202$, or **202 mV/V**, and the swing at 300 K is 84 mV/decade. For SiO$_2$ the same solution gives $d=9.9$ mV/V, a DIBL of **10 mV/V** and a swing of 61 mV/decade. Without lateral insulator response, both stacks would have $d=5.8$ mV/V. All these responses are for a channel without mobile charge.

**When the order can reverse**

The amplitude $A$ depends on the contacts and spacers. Suppose instead that the insulator edge is held at gate potential, so $h=0$ there. With $f$ nearly uniform across the thin channel, $A$ is close to the channel's share of the lateral weight, which is 0.79 for SiO$_2$ and 0.09 for HfO$_2$. The HfO$_2$ mode decays slowly but is weakly excited.

The field solution for this edge gives:

- At $L=12$ nm, $d$ is 7.8 mV/V for SiO$_2$ and 16 mV/V for HfO$_2$.
- At $L=6$ nm, $d$ is 79 mV/V for SiO$_2$ and 42 mV/V for HfO$_2$.

The thick film is thus better at 6 nm with this edge. This edge is a limiting case: it needs a conductor at gate potential covering the end of the insulator down to the channel, where it would touch the drain. With the linear edge the thick film stays worse at 6 nm, with $d$ near 100 mV/V for SiO$_2$ and 310 mV/V for HfO$_2$. A gate that ends on a dielectric spacer, even one of low permittivity, doesn't hold the edge at gate potential and shouldn't be expected to show the reversal. For long enough gates the stack with the larger $\lambda$ has the larger drain response, and so the worse control, whenever its slow mode is excited at all, because the ratio of the two responses grows exponentially with $L$. Equal EOT doesn't guarantee equality, and the size of the difference depends on the edge; the reversal shown here comes from an edge held at gate potential.

**How this relates to a real device**

The HfO$_2$ permittivity and the 1 nm EOT are of realistic size, but 1 nm of SiO$_2$ directly on a monolayer is an idealised reference, and a uniform slab is a crude description of one layer. Two departures can be sized:

- An extra 0.1 nm vacuum gap at each channel face raises $\lambda$ to 1.45 nm for SiO$_2$ and 3.43 nm for HfO$_2$. The gap adds the same EOT to both stacks.
- With the linear edge, the source 0.6 V above the gate and a drain bias of 0.5 V, the average barrier lowering is 8 mV/V for SiO$_2$ and 120 mV/V for HfO$_2$. These compare with small-bias values of $d$ of 10 and 144 mV/V.

At an off-state density of $10^{10}$ cm$^{-2}$ at the barrier top, the mobile-charge capacitance there is about 0.9 % of the gate capacitance, and the density is about $10^{-3}$ of the band's effective density. Charge and degeneracy are therefore small at the barrier top, but not near the source and drain, where the density is much higher. Carriers that spill into the channel from its ends shorten the part that is free of charge and can raise $d$ by an amount that depends on the contacts and the bias. I haven't sized this effect, so the values of $d$, DIBL and swing above compare the stacks within the charge-free model and don't predict a measured device. In the on state, charge can't be neglected anywhere in the channel. A rough estimate of source-drain tunnelling, for a 0.3 eV barrier 6 nm wide and mass 0.5, gives a transmission near $10^{-10}$, against a thermal factor of $10^{-5}$. This width, half of the 12 nm gate, is an assumption; the barrier of the model above is wider at its base, so the estimate overstates the transmission. The rectangle describes only electrons at the bottom of the barrier. Those just below the top of a rounded barrier tunnel more easily, and they carry part of the current even at 12 nm, partly offset by the reflection of electrons just above the top. For the 6 nm gate the same rule gives a 3 nm barrier and a transmission near $10^{-5}$, again an overestimate. Tunnelling through the upper part of such a short barrier is still comparable to the thermal current, so the 6 nm values above describe the electrostatics only. Interfacial layers and single gates on thick buried oxide change the mode problem itself, and I haven't sized them.

**What to do with the stack**

Leakage is a good reason not to return to SiO$_2$. A rectangular-barrier estimate, with rough barriers of 3.0 and 1.5 eV and masses of 0.5 and 0.2, gives transmissions near $10^{-5.5}$ for 1 nm of SiO$_2$ and $10^{-12.5}$ for 5.13 nm of HfO$_2$. If the full 0.6 V falls across the film, the fields are 6.0 and 1.2 MV/cm.

To match the SiO$_2$ decay length with the same channel and permittivity, the HfO$_2$ must be thinned to 1.77 nm, an EOT of **0.35 nm**. The tunnelling exponent scales with thickness, so the transmission becomes about $10^{-12.5\times1.77/5.13}=10^{-4.3}$, larger than for the SiO$_2$ film. Within these rough barrier parameters, matching the decay length uses up the leakage advantage. The order is sensitive to them: the exponents are equal when the HfO$_2$ mass times barrier is $0.5\times3.0/1.77^2=0.48$ eV instead of 0.30 eV, and a mass of 0.3 with a 2.0 eV barrier would give $10^{-6.1}$, slightly below SiO$_2$. Most of the advantage is lost in either case. The field in the thinned film at 0.6 V is 3.4 MV/cm, which leaves much less margin against breakdown. The choice of thickness is therefore a compromise between leakage and lateral control, and it needs both $t_i$ and EOT. The numerical output below lists the values for each stack.

## Values computed for the example and the checks

```
Channel: t_s = 0.65 nm, e_p = 15.0, e_n = 6.0 (rough)
EOT = 1.0 nm, gate length = 12.0 nm, T = 300.0 K
EOT-only decay length = 1.118 nm
SiO2: e_i = 3.9, t_i = 1.00 nm, lambda = 1.291 nm
  bounds 1.258 to 1.314 nm; 2t_i/pi = 0.637 nm; insulator share = 20.6 %
Al2O3: e_i = 9.0, t_i = 2.31 nm, lambda = 1.813 nm
  bounds 1.739 to 1.856 nm; 2t_i/pi = 1.469 nm; insulator share = 63.2 %
HfO2: e_i = 20.0, t_i = 5.13 nm, lambda = 3.421 nm
  bounds 3.165 to 3.452 nm; 2t_i/pi = 3.265 nm; insulator share = 90.8 %
TiO2: e_i = 60.0, t_i = 15.38 nm, lambda = 9.846 nm
  bounds 8.952 to 9.858 nm; 2t_i/pi = 9.794 nm; insulator share = 98.9 %
SiO2 as thick as the HfO2 (5.13 nm): lambda = 4.040 nm
No lateral insulator field: lambda = 1.157 nm for all
  drain response SiO2, HfO2 = 5.78, 5.78 mV/V
Linear edge potential, from the two-dimensional solution:
SiO2: A = 1.029, d = 9.9 mV/V (one mode 9.9 mV/V)
  DIBL = 10.1 mV/V, swing = 60.7 mV/decade
Al2O3: A = 0.953, d = 34.8 mV/V (one mode 34.8 mV/V)
  DIBL = 37.4 mV/V, swing = 64.0 mV/decade
HfO2: A = 0.854, d = 144.1 mV/V (one mode 143.5 mV/V)
  DIBL = 202.4 mV/V, swing = 83.6 mV/decade
Insulator edge at gate potential:
  L = 6 nm: d(SiO2) = 79.1, d(HfO2) = 42.2 mV/V
  L = 12 nm: d(SiO2) = 7.8, d(HfO2) = 16.1 mV/V
HfO2 matching lambda of SiO2: t_i = 1.77 nm, EOT = 0.35 nm
Finite drain bias 0.5 V, source 0.6 V above gate:
  SiO2: barrier lowering = 8.4 mV/V
  HfO2: barrier lowering = 120.0 mV/V
Extra 0.1 nm vacuum gap per face: lambda SiO2, HfO2 = 1.450, 3.431 nm
SiO2 gate barrier 3.0 eV, mass 0.5 (rough): log10 T = -5.5
  insulator field at 0.6 V = 6.00 MV/cm
HfO2 gate barrier 1.5 eV, mass 0.2 (rough): log10 T = -12.5
  insulator field at 0.6 V = 1.17 MV/cm
Source-drain barrier 0.3 eV, width 6 nm, mass 0.5: log10 T = -10.3
  thermal factor: log10 = -5.0
Off-state density 1e+10 cm^-2: mobile/gate capacitance = 0.90 %
  density / band density (two valleys) = 9.3e-04
```
